# Ideal streaming of electrons under optical-phonon emission, and its limits: a program that tests the result

```python
# Result under test: ideal streaming of an electron (mass m, phonon energy W,
# force eF) has mean velocity sqrt(W/(2m)) and frequency eF/sqrt(2mW).
# The electron starts at p = 0, flies freely to energy W, emits a phonon
# at once and returns to p = 0. p0, v0: momentum and speed at energy W;
# T: period; L: flight distance; N: thermal phonon number;
# alpha: polar coupling constant; omega = W/hbar.
# The Monte Carlo part uses units p0, T and W, so that E = p^2, dp/dt = 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid

e, hbar, m0, kB = sc.e, sc.hbar, sc.m_e, sc.k
mass_ratio, phonon_meV, field_kVcm = 0.2, 92.0, 10.0
eps_high, eps_static, gap_eV = 5.3, 8.9, 3.4       # rough, GaN regime
breakdown_MVcm, density_cm3 = 3.0, 1e16
mobilities = (10000.0, 1000.0)                    # cm2/Vs, chosen
m = mass_ratio * m0
W = phonon_meV * 1e-3 * e
F = field_kVcm * 1e5
omega = W / hbar

# Closed formulas
p0 = np.sqrt(2 * m * W)
v0 = p0 / m
T = p0 / (e * F)
L = W / (e * F)
v_mean = v0 / 2
freq = 1 / T


# Numerical flight: velocity is the slope of the band energy
def parabolic(p):
    return p**2 / (2 * m)


kane = (1 - mass_ratio)**2 / (gap_eV * e)          # nonparabolicity, 1/J


def nonparabolic(p):
    return (np.sqrt(1 + 2 * kane * p**2 / m) - 1) / (2 * kane)


def fly(energy, field):
    """Return period (s) and distance (m) of one flight up to energy W."""
    unit = 1e-26                                  # momentum unit, kg m/s

    def motion(t_ps, y):
        p, h = y[0] * unit, 1e-4 * unit
        velocity = (energy(p + h) - energy(p - h)) / (2 * h)
        return [e * field * 1e-12 / unit, velocity * 1e-3]

    def threshold(t_ps, y):
        return energy(y[0] * unit) / W - 1
    threshold.terminal = True
    threshold.direction = 1
    run = solve_ivp(motion, (0, 5), [0.0, 0.0], events=threshold,
                    rtol=1e-9, atol=1e-10, max_step=0.02)
    assert run.status == 1
    return run.t_events[0][0] * 1e-12, run.y_events[0][0][1] * 1e-9


T_num, L_num = fly(parabolic, F)
assert abs(T_num / T - 1) < 1e-6
assert abs(L_num / L - 1) < 1e-6
assert abs(L_num / T_num / v_mean - 1) < 1e-6
assert abs(e * F * (L_num / T_num) / (W * freq) - 1) < 1e-6
T_double, L_double = fly(parabolic, 2 * F)
assert abs(T_double / T_num - 0.5) < 1e-6
assert abs((L_double / T_double) / (L_num / T_num) - 1) < 1e-6
assert abs(v_mean * 100 / 2e7 - 1) < 0.02
assert abs(freq / 2.2e12 - 1) < 0.02
T_kane, L_kane = fly(nonparabolic, F)
p0_kane = np.sqrt(2 * m * W * (1 + kane * W))
assert abs(T_kane * e * F / p0_kane - 1) < 1e-6
assert abs((L_kane / T_kane) / (W / p0_kane) - 1) < 1e-6

# Polar phonon rates, checked by golden-rule integration over angle
inv_eps = 1 / eps_high - 1 / eps_static
alpha = e**2 * inv_eps / (4 * np.pi * sc.epsilon_0 * hbar * v0)


def emission_shape(k):
    return np.arccosh(np.maximum(k, 1.0)) / k


def absorption_shape(k):
    return np.arcsinh(k) / k


def golden_rate(x, change):
    """Rate per phonon factor at energy x*W; change is -1 or +1."""
    k1 = np.sqrt(2 * m * W * x) / hbar
    k2 = np.sqrt(2 * m * W * (x + change)) / hbar
    angle = quad(lambda c: 1 / (1 + (k2/k1)**2 - 2 * c * k2/k1), -1, 1)[0]
    matrix = e**2 * W * inv_eps / (2 * sc.epsilon_0 * k1**2)
    return 2*np.pi/hbar * matrix * m * k2 / (4*np.pi**2 * hbar**2) * angle


for x in (1.05, 1.4, 2.5):
    derived = 2 * alpha * omega * emission_shape(np.sqrt(x))
    assert abs(golden_rate(x, -1) / derived - 1) < 1e-6
for x in (0.1, 0.6, 1.2):
    derived = 2 * alpha * omega * absorption_shape(np.sqrt(x))
    assert abs(golden_rate(x, 1) / derived - 1) < 1e-6


def polar_cosine(k1, k2, r):
    """Draw the scattering cosine with weight 1/|k1 - k2|^2."""
    f = 2 * k1 * k2 / np.maximum((k1 - k2)**2, 1e-12)
    f = np.maximum(f, 1e-6)
    return np.clip((1 + f - (1 + 2 * f)**r) / f, -1, 1)


drawn = quad(lambda r: float(polar_cosine(1.1, 0.45, r)), 0, 1)[0]
norm = quad(lambda c: 1 / (1.1**2 + 0.45**2 - 0.99 * c), -1, 1)[0]
first = quad(lambda c: c / (1.1**2 + 0.45**2 - 0.99 * c), -1, 1)[0]
assert abs(drawn - first / norm) < 1e-6


def simulate(coupling, N, elastic, seed):
    """Steady-state averages; all rates are counted per ideal period T."""
    rng = np.random.default_rng(seed)
    count, dt, warm, steps = 3000, 0.004, 1000, 3000
    pz, pt = rng.random(count), np.zeros(count)
    last = np.zeros(count)
    velocity = net = transverse = excess = 0.0
    emitted, gaps = 0, []
    for step in range(warm + steps):
        speed = np.mean(pz) + dt / 2
        pz += dt
        k = np.maximum(np.sqrt(pz**2 + pt**2), 1e-9)
        em = coupling * (N + 1) * emission_shape(k)
        ab = coupling * N * absorption_shape(k)
        total = em + ab + elastic
        hit = np.flatnonzero(rng.random(count) < -np.expm1(-total * dt))
        kh = k[hit]
        pick = rng.random(hit.size) * total[hit]
        is_em = pick < em[hit]
        is_ab = (~is_em) & (pick < em[hit] + ab[hit])
        change = is_ab.astype(float) - is_em.astype(float)
        knew = np.sqrt(np.maximum(kh**2 + change, 0))
        r = rng.random(hit.size)
        c = np.where(is_em | is_ab, polar_cosine(kh, knew, r), 2 * r - 1)
        old = np.clip(pz[hit] / kh, -1, 1)
        turn = np.cos(2 * np.pi * rng.random(hit.size))
        new = old * c + np.sqrt((1 - old**2) * (1 - c**2)) * turn
        new = np.clip(new, -1, 1)
        pz[hit] = knew * new
        pt[hit] = knew * np.sqrt(1 - new**2)
        sources = hit[is_em]
        if step >= warm:
            velocity += speed / steps
            net -= change.sum() / (count * steps * dt)
            transverse += np.mean(pt**2) / steps
            excess += np.sum(kh[is_em]**2 - 1)
            emitted += sources.size
            gaps.append(step * dt - last[sources])
        last[sources] = step * dt
    gaps = np.concatenate(gaps)
    # Power balance: work done by the field equals net phonon energy
    assert abs(net / (2 * velocity) - 1) < 0.015
    return dict(v=2 * velocity, f=net, pt2=transverse,
                excess=excess / emitted, spread=gaps.std() / gaps.mean())


def phonon_number(kelvin):
    return 1 / np.expm1(W / (kB * kelvin))


strength = 2 * alpha * omega * T
N77, N300 = phonon_number(77), phonon_number(300)
mu_needed = v0 / F * 1e4
ideal = simulate(300 * strength, 0.0, 0.0, 1)
cold = simulate(strength, N77, 0.0, 2)
clean = simulate(strength, N77, mu_needed / mobilities[0], 3)
dirty = simulate(strength, N77, mu_needed / mobilities[1], 4)
warm = simulate(strength, N300, 0.0, 5)

# Very fast emission must restore the ideal cycle (finite time step: 2 %)
assert abs(ideal['v'] - 1) < 0.02 and abs(ideal['f'] - 1) < 0.02
assert abs(cold['v'] - 1) < 0.15
assert cold['v'] > clean['v'] > dirty['v']
assert warm['v'] < 0.95 * cold['v']

# Overshoot of a straight flight, from the survival probability
s = np.linspace(0, 0.8, 8001)
hazard = strength * (N77 + 1) * emission_shape(1 + s)
survival = np.exp(-cumulative_trapezoid(hazard, s, initial=0))
overshoot = np.trapezoid(2 * (1 + s) * survival, s) if hasattr(
    np, 'trapezoid') else np.trapz(2 * (1 + s) * survival, s)
# Sideways momentum and the finite time step shift this by some percent
assert abs(cold['excess'] / overshoot - 1) < 0.10

absorptions = strength * N300 * quad(absorption_shape, 0, 1)[0]
tau = [m * mu * 1e-4 / e for mu in mobilities]
occupation = density_cm3 * 1e6 * sc.h**3 / (
    2 * np.pi * p0**3 * cold['pt2'])
heavy = fly(lambda p: p**2 / (2 * 1.1 * m), F)
heavy_shift = (heavy[1] / heavy[0]) / v_mean - 1
assert abs(heavy_shift - (1 / np.sqrt(1.1) - 1)) < 1e-6

print(f"mass: {mass_ratio:.2f} m0")
print(f"phonon energy: {phonon_meV:.0f} meV")
print(f"field: {field_kVcm:.0f} kV/cm")
print(f"threshold momentum p0: {p0:.3e} kg m/s")
print(f"threshold speed v0: {v0*100:.3e} cm/s")
print(f"ideal mean velocity: {v_mean*100:.3e} cm/s = {v_mean:.3e} m/s")
print(f"ideal period: {T*1e12:.4f} ps")
print(f"ideal frequency: {freq/1e12:.3f} THz = {freq:.3e} 1/s")
print(f"flight distance: {L*1e9:.1f} nm")
print(f"integrated period: {T_num*1e12:.4f} ps")
print(f"integrated mean velocity: {L_num/T_num*100:.3e} cm/s")
print(f"mean velocity at doubled field: {L_double/T_double*100:.3e} cm/s")
print(f"frequency at doubled field: {1e-12/T_double:.3f} THz")
print(f"rough dielectric constants: {eps_high:.1f}, {eps_static:.1f}")
print(f"rough gap: {gap_eV:.1f} eV")
print(f"polar coupling alpha: {alpha:.3f}")
print(f"rate scale 2 alpha omega: {2*alpha*omega*1e-12:.1f} 1/ps")
print(f"mean overshoot energy, straight flight: {overshoot*phonon_meV:.1f} meV")
print(f"mean overshoot energy, Monte Carlo: {cold['excess']*phonon_meV:.1f} meV")
print(f"phonon number at 77 K: {N77:.2e}")
print(f"phonon number at 300 K: {N300:.4f}")
print(f"absorptions expected per ideal period, 300 K: {absorptions:.2f}")
print(f"mobility for tau = T: {mu_needed:.0f} cm2/Vs")
for mu, t in zip(mobilities, tau):
    print(f"tau at mobility {mu:.0f} cm2/Vs: {t*1e12:.3f} ps")
for label, result in (
        ("fast-emission limit", ideal),
        ("77 K, polar phonons only", cold),
        (f"77 K, elastic mobility {mobilities[0]:.0f} cm2/Vs", clean),
        (f"77 K, elastic mobility {mobilities[1]:.0f} cm2/Vs", dirty),
        ("300 K, polar phonons only", warm)):
    print(f"{label}: velocity {result['v']*v_mean*100:.2e} cm/s, "
          f"net emission {result['f']*freq/1e12:.2f} 1/ps")
print(f"emission interval spread/mean, 77 K: {100*cold['spread']:.0f} %")
print(f"nonparabolic velocity change: {100*(L_kane/T_kane/v_mean-1):.2f} %")
print(f"nonparabolic frequency change: {100*(T/T_kane-1):.2f} %")
print(f"velocity change for 10 % larger mass: {100*heavy_shift:.1f} %")
print(f"chosen density: {density_cm3:.0e} cm^-3")
print(f"estimated state occupation, 77 K: {occupation:.3f}")
print(f"rough breakdown field: {breakdown_MVcm:.0f} MV/cm")
print(f"field/breakdown field: {field_kVcm/(breakdown_MVcm*1000):.4f}")
print("done: every assertion held")
```

Printed output:

```
mass: 0.20 m0
phonon energy: 92 meV
field: 10 kV/cm
threshold momentum p0: 7.329e-26 kg m/s
threshold speed v0: 4.023e+07 cm/s
ideal mean velocity: 2.011e+07 cm/s = 2.011e+05 m/s
ideal period: 0.4574 ps
ideal frequency: 2.186 THz = 2.186e+12 1/s
flight distance: 92.0 nm
integrated period: 0.4574 ps
integrated mean velocity: 2.011e+07 cm/s
mean velocity at doubled field: 2.011e+07 cm/s
frequency at doubled field: 4.372 THz
rough dielectric constants: 5.3, 8.9
rough gap: 3.4 eV
polar coupling alpha: 0.415
rate scale 2 alpha omega: 116.0 1/ps
mean overshoot energy, straight flight: 13.4 meV
mean overshoot energy, Monte Carlo: 13.0 meV
phonon number at 77 K: 9.52e-07
phonon number at 300 K: 0.0293
absorptions expected per ideal period, 300 K: 1.49
mobility for tau = T: 4023 cm2/Vs
tau at mobility 10000 cm2/Vs: 1.137 ps
tau at mobility 1000 cm2/Vs: 0.114 ps
fast-emission limit: velocity 2.02e+07 cm/s, net emission 2.19 1/ps
77 K, polar phonons only: velocity 2.14e+07 cm/s, net emission 2.32 1/ps
77 K, elastic mobility 10000 cm2/Vs: velocity 1.84e+07 cm/s, net emission 2.00 1/ps
77 K, elastic mobility 1000 cm2/Vs: velocity 7.55e+06 cm/s, net emission 0.82 1/ps
300 K, polar phonons only: velocity 1.31e+07 cm/s, net emission 1.42 1/ps
emission interval spread/mean, 77 K: 24 %
nonparabolic velocity change: -0.85 %
nonparabolic frequency change: -0.85 %
velocity change for 10 % larger mass: -4.7 %
chosen density: 1e+16 cm^-3
estimated state occupation, 77 K: 0.014
rough breakdown field: 3 MV/cm
field/breakdown field: 0.0033
done: every assertion held
```
